Chemical vapour transport: when unit equilibrium constant gives the largest pressure difference

A solid with almost no vapour pressure of its own can still be moved through a sealed tube. A gas B takes it up at one end as a volatile compound C, C diffuses along the tube, and the reaction runs backwards at the other end, where the solid grows as crystals or as a layer. The two ends differ only in temperature, by 50 K in the examples below. Which reaction gives the largest pressure difference of C, and which end receives the solid?

**Assumptions and conventions**

The reaction is

A(solid) + B(gas) = C(gas).

1. The solid is pure, is present at both ends, and has negligible vapour pressure. Its free energy does not depend on the gas pressure.
2. B and C are ideal gases and the only gases present. Their total pressure P = P_B + P_C is uniform along the tube.
3. Each end is at local equilibrium, at T_c (cold) or T_h (hot). Transport between them is slow compared with the surface reactions.

Let ΔT = T_h − T_c > 0, let T be the mean of the two temperatures, and let ΔP_C = P_C(hot) − P_C(cold). The reaction enthalpy ΔH, entropy ΔS and free energy ΔG = ΔH − TΔS are standard values per formula unit, and k is Boltzmann's constant.

The reaction replaces one gas molecule by another, so the number N of gas molecules is set by the filling. In a tube of cross-section a, N = ∫ P a dz/(kT(z)). For a given filling and temperature profile, P therefore does not depend on how far the reaction goes, and reactions can be compared at the same P.

**Lemma 1 (equilibrium pressures).** With K = exp(−ΔG/kT),

P_C/P_B = K, P_C = P K/(1 + K).

Proof. Let x = P_C/P be the converted fraction. Per gas molecule, apart from a term independent of x, the Gibbs energy is

G/kT = x ΔG/kT + x ln x + (1 − x) ln(1 − x).

The first term is the cost of conversion; the others come from the ideal-gas terms kT ln(P_i/P°). The standard pressure P° cancels because the number of gas molecules is conserved. Setting the derivative to zero gives

ΔG/kT + ln[x/(1 − x)] = 0,

so x/(1 − x) = K and x = K/(1 + K). The second derivative, 1/x + 1/(1 − x), is positive, so this is the minimum. ∎

**Lemma 2 (temperature dependence).** At constant standard pressure,

d ln K/dT = ΔH/(kT²).

Proof. Since dΔG/dT = −ΔS,

d(ΔG/T)/dT = −ΔS/T − ΔG/T² = −(TΔS + ΔG)/T² = −ΔH/T².

Multiplication by −1/k gives the result. It holds also when ΔH depends on temperature, with ΔH taken at T. ∎

**Theorem 1 (small temperature difference).** To leading order in ΔT,

ΔP_C = P [K/(1 + K)²] ΔH ΔT/(kT²).

Among reactions compared at the same P, T, ΔT and nonzero ΔH, the magnitude is largest at K = 1, where

ΔP_C = P ΔH ΔT/(4kT²).

Proof. From Lemma 1,

dP_C/dK = P [(1 + K) − K]/(1 + K)² = P/(1 + K)².

Lemma 2 gives dK/dT = K ΔH/(kT²). The product of these derivatives, times ΔT, is the first formula. For the maximum, write

K/(1 + K)² = [(1 + K)² − (1 − K)²]/[4(1 + K)²] = 1/4 − (1 − K)²/[4(1 + K)²].

The subtracted term is never negative and vanishes only at K = 1. ∎

Holding T and ΔH fixed while K changes means that ΔS changes. The theorem therefore compares different reactions; it does not say how to choose the temperature for one given reaction.

The factor K/(1 + K)² measures how far the gas composition can respond. For K ≪ 1 it is close to K: little C exists at either end. For K ≫ 1 it is close to 1/K: nearly all the gas is C at both ends, and little B remains to be converted. In both limits the composition is nearly the same at the two ends.

**Theorem 2 (finite temperature difference).** Let d = ln K(T_h) − ln K(T_c), and let m be the mean of the two logarithms. Then

ΔP_C = P sinh(d/2)/[cosh m + cosh(d/2)].

If ΔH and ΔS are constant between the ends, then at fixed P, T_c, T_h and nonzero ΔH the magnitude is largest when K = 1 at the harmonic mean temperature T_har = 2T_cT_h/(T_c + T_h). Its value is P tanh(|d|/4).

Proof. Write u = ln K. Then x = e^(u/2)/[2 cosh(u/2)]. Let u = a at the cold end and u = b at the hot end. Over the common denominator 4 cosh(a/2) cosh(b/2), the numerator of x(b) − x(a) is

e^(b/2)[e^(a/2) + e^(−a/2)] − e^(a/2)[e^(b/2) + e^(−b/2)]
= e^((b−a)/2) − e^(−(b−a)/2) = 2 sinh(d/2).

The denominator equals 2[cosh((a + b)/2) + cosh((b − a)/2)] = 2[cosh m + cosh(d/2)]. This proves the formula. For constant ΔH and ΔS,

d = (ΔH/k)(1/T_c − 1/T_h) = ΔH ΔT/(kT_cT_h),
m = ΔS/k − (ΔH/2k)(1/T_c + 1/T_h) = ln K(T_har).

Changing ΔS alters m and leaves d alone. The smallest value of cosh m is 1, at m = 0, so the magnitude is greatest there. With the half-angle identities,

sinh(d/2)/[1 + cosh(d/2)] = 2 sinh(d/4) cosh(d/4)/[2 cosh²(d/4)] = tanh(d/4). ∎

For |d|/4 ≪ 1 and ΔT ≪ T this returns the linear law; the second condition is needed to replace T_cT_h by T². For large |d| this maximum approaches P, since no partial pressure can exceed the total. If ΔS is held fixed instead, a very large ΔH drives K far from 1 and the difference towards zero. Because cosh m is even, K and 1/K at T_har give the same difference.

**Theorem 3 (direction).** If thermal diffusion and convection are absent and ΔH keeps one sign between the ends, solid moves from hot to cold for ΔH > 0 and from cold to hot for ΔH < 0.

Proof. By Lemma 2, K rises with temperature for ΔH > 0 and falls for ΔH < 0. Since P_C rises with K, ΔP_C has the sign of ΔH. In the steady state each C leaving an end is matched by one B arriving, so there is no net flow of gas molecules. With z running from hot to cold and a positive diffusion coefficient D, the flux of C is

J_C = −(D/kT) dP_C/dz.

No reaction occurs between the ends, so J_C is constant. Multiplying by kT/D and integrating gives

J_C ∫(kT/D) dz = P_C(hot) − P_C(cold).

The integral is positive, so J_C has the sign of ΔP_C. Where C arrives and B leaves, P_C/P_B is pushed above K, and the reaction runs backwards and deposits A. At the other end the ratio is pushed below K, and A dissolves. ∎

**Worked example: a sealed tube with a halogen**

The parameters are round and lie in the rough regime of sealed-ampoule transport with iodine: P = 760 Torr, ends at 975 and 1025 K, ΔH = 0.5 eV and ΔS = 0.5 meV/K, or 5.80k. No particular solid is meant. At 1000 K, ΔG = 0.5 eV − 1000 K × 0.5 meV/K = 0, so K = 1. With kT = 0.08617 eV, Theorem 1 gives

ΔP_C = 760 Torr × 0.5 eV × 50 K/(4 × 0.08617 eV × 1000 K) = 55.12 Torr.

Directly from the equilibria, P_C is 351.78 Torr at the cold end and 406.84 Torr at the hot end, a difference of 55.06 Torr. The direct value is 0.11 % below the linear one. Two corrections account for this. Here d/4 = 0.0726, and tanh y ≈ y − y³/3 lowers the result by y²/3 = 0.18 %. Replacing T² by T_cT_h = T² − (ΔT/2)² raises it by 0.06 %.

With ΔH and both end temperatures held fixed, setting K at T_har to 0.1 or 10 leaves 18.3 Torr, one third of the best value. Setting it to 0.01 or 100 leaves 2.2 Torr, about 4 %. The maximum is broad on the scale of a factor of two in K, but two powers of ten are costly.

Reversing the signs of both ΔH and ΔS gives −55.06 Torr, so the solid then moves to the hot end. This mirror is a formal case: rough partition-function estimates for A + I2 = AI2 at 1000 K give ΔS between about −3k and +9k, so −5.8k is not expected for this stoichiometry. A kinetic model of two chambers tests this direction. In units of the deposition rate constant, solid dissolves at the rate K(1 − x) − x in each chamber, and gas is exchanged at the rate g(x_h − x_c) with g = 0.001. In the steady state these rates balance, so

x_h = [K_h − g(x_h − x_c)]/(1 + K_h),
x_c = [K_c + g(x_h − x_c)]/(1 + K_c).

Subtraction gives

x_h − x_c = (equilibrium difference)/[1 + g/(1 + K_h) + g/(1 + K_c)].

The equilibrium difference is 0.07245 and the denominator is 1.0010. Following the model in time gives a steady rate of gain of the cold solid, divided by g, of 0.07237 for the endothermic case and −0.07237 for the exothermic one.

**Remark 1 (one reaction, temperature varied).** Keep ΔH, ΔS, P and the small step ΔT fixed, and vary T. The quantity to maximize is K/[(1 + K)²T²]. Since

d ln[K/(1 + K)²]/d ln K = 1 − 2K/(1 + K) = (1 − K)/(1 + K),

the condition for a stationary point is

[(1 − K)/(1 + K)] ΔH/(kT²) − 2/T = 0, or (1 − K)/(1 + K) = 2kT/ΔH.

An endothermic reaction is thus best at K < 1 and an exothermic one at K > 1. In the example the optimum lies at 900 K, with K = 0.526 for the endothermic case and K = 1.90 for its exothermic mirror. For a step of 1 K, the pressure difference there is 1.11 times that at 1000 K. The shift arises because a given ΔT changes 1/T more at lower temperature. Keeping P fixed means adjusting the filling at each T. In one sealed tube with a given filling, P rises in proportion to T; the right-hand side of the condition is then kT/ΔH instead of 2kT/ΔH, and the optimum lies closer to K = 1. These optima refer to the pressure difference, not to the rate. The flux is (PD/kT) times the gradient of x, and D is inversely proportional to P, so P drops out. For D ∝ T^1.75/P the right-hand side becomes 1.25kT/ΔH for any filling; the example's rate is then best at 934 K, about 1.05 times its value at 1000 K.

**Remark 2 (enthalpy varied).** Keep T, ΔT, P and ΔS > 0 fixed, and vary ΔH > 0. Now ΔH K/(1 + K)² is to be maximized, and d ln K/dΔH = −1/kT. Hence

1/ΔH − [(1 − K)/(1 + K)]/(kT) = 0, or (1 − K)/(1 + K) = kT/ΔH.

At 1000 K with the example's entropy, this gives ΔH = 0.528 eV and K = 0.72. A somewhat larger enthalpy repays the small loss from leaving K = 1.

**Remark 3 (other stoichiometry).** For A + B = 2C, let K = P_C²/(P_B P°) and q = K P°/P. Then q = x²/(1 − x), and

d ln q/dx = 2/x + 1/(1 − x) = (2 − x)/[x(1 − x)].

The response dx/d ln q is therefore x(1 − x)/(2 − x). Setting its derivative to zero gives

(1 − 2x)(2 − x) + x(1 − x) = x² − 4x + 2 = 0.

The root below one is x = 2 − √2, for which q = 2√2 − 2 = 0.828. The K that gives the largest pressure difference now depends on P/P°. The number of gas molecules also changes, so constant P is a separate condition, and a net gas flow accompanies diffusion. With J_B = −J_C/2 the flux obeys J_C(1 − x/2) = −(PD/kT) dx/dz, so the rate responds as x(1 − x)/(2 − x)². This is largest at x = 2/3, or q = 4/3; at q = 0.828 the rate is 3 % lower.

**What a real iodine ampoule changes**

Iodine molecules partly split into atoms, which violates assumption 2. The dissociation constant K_d = P_I²/P_I2 follows from ideal-gas partition functions:

K_d = kT (4/λ_I³)² e^(−E/kT)/(Z_rot Z_vib/λ_I2³),
λ = h/√(2πMkT), Z_rot = kT/(2B), Z_vib = 1/(1 − e^(−ε/kT)), B = ħ²/(M_I r²).

Here M is the mass of the species concerned, M_I that of the atom, 4 the degeneracy of the atomic ground level, and the 2 in Z_rot the symmetry number. Rough inputs are a bond energy E = 1.5 eV, a vibrational quantum ε = 0.027 eV and a bond length r = 0.27 nm. They give K_d = 3.9 Torr at 1000 K, and atom pressures of 31 Torr at the cold end and 45 Torr at the hot end of the example.

At the same total pressure, P_C = (P − P_I) K/(1 + K). The atoms take more pressure from the hot end, and ΔP_C falls from 55 to 45 Torr. Part of this fall is mere dilution. A better measure of dissolved solid is P_C/(P_B + P_C + P_I/2), which counts C against all iodine in I2 units. Its difference between the ends falls from 0.0725 to 0.0658, or by 9 %. The flux of C falls somewhat more. With no net flux of iodine and equal diffusion coefficients, it is proportional to the gradient of this ratio times 1 − P_I/(2P), about 0.975 here, which makes the fall 11 %; faster diffusion of the atoms increases it further. These are estimates: an error of 0.05 eV in E changes K_d by a factor of about 1.8. With spectroscopic constants of I2 (E = 1.54 eV, anharmonic levels), K_d is about 2.3 Torr, the atom pressures are about 24 and 35 Torr, ΔP_C is about 47 Torr, and the difference of the ratio falls by about 7 %.

A reaction heat capacity of −k, with ΔH and ΔS fixed at 1000 K, changes ΔP_C by only 0.004 Torr. To leading order it shifts ln K by −(T − T₀)²/(2T₀²), with T₀ = 1000 K, which is the same at both ends. Convection, thermal diffusion and further gas species are not sized here; the last can change the stoichiometry and with it the optimum.

**A real reaction far from K = 1**

Hot platinum parts in oxygen lose metal through Pt(solid) + O2 = PtO2(gas), which has the stoichiometry of the theorems. Rough inputs are ΔH = 1.7 eV and ΔS = 0.5k. With 760 Torr of gas and ends at 1475 and 1525 K, K at 1500 K is 3.2 × 10⁻⁶ and ΔP_C is 1.1 × 10⁻³ Torr. In this model platinum moves from hot to cold.

For the same enthalpy and ends, the ceiling P tanh(d/4) is 83 Torr. The fraction reached, 1.3 × 10⁻⁵, is close to 4K, as Theorem 1 gives for K ≪ 1. Reaching the ceiling would need ΔS = ΔH/T_har = 13.2k, far above the rough value of 0.5k. A large enthalpy helps only if the entropy can offset it at the working temperature.

Lowering ΔH by 0.1 eV doubles the pressure difference, so an error of that size in the rough enthalpy already changes the result by a factor of about two. The metal's own vapour pressure can be estimated from a sublimation energy of 5.8 eV per atom, taken as constant, and boiling near 4100 K: 760 Torr × exp[−(5.8 eV/k)(1/1500 K − 1/4100 K)], or roughly 3 × 10⁻¹⁰ Torr. Even if this is wrong by a factor of ten, it is negligible beside that of the oxide. If the furnace is not sealed and fresh oxygen sweeps the oxide away, the driving difference at 1500 K is the whole oxide pressure, 760 Torr × 3.2 × 10⁻⁶ = 2.4 × 10⁻³ Torr, about twice the sealed-tube value. The loss then no longer requires a temperature difference.

The numerical output below lists most of the values used here; the others follow from the formulas and inputs given in the text or are marked there as estimates.

Numbers as computed

```
Model: total pressure 760 Torr, ends 975 and 1025 K
Enthalpy 0.50 eV, entropy 0.50 meV/K = 5.80 k
Thermal energy kT at 1000 K: 0.08617 eV
K at 975 K: 0.8618; P_C = 351.78 Torr
K at 1000 K: 1.0000; P_C = 380.00 Torr
K at 1025 K: 1.1520; P_C = 406.84 Torr
Pressure difference, linear law: 55.121 Torr
Pressure difference, direct: 55.059 Torr
Direct minus linear, relative: -0.113 %
Log K difference d: 0.2903; d/4 = 0.0726
Harmonic mean temperature: 999.375 K
Best entropy at fixed enthalpy: 0.5003 meV/K
Largest finite difference: 55.059 Torr
Same enthalpy and ends, K set at harmonic mean temperature:
  K = 0.01: 2.170 Torr, 0.0394 of best
  K = 0.1: 18.266 Torr, 0.3317 of best
  K = 1: 55.059 Torr, 1.0000 of best
  K = 10: 18.266 Torr, 0.3317 of best
  K = 100: 2.170 Torr, 0.0394 of best
Exothermic mirror, P_C hot minus cold: -55.059 Torr
Cold solid gain / exchange rate, endothermic: 0.07237
Cold solid gain / exchange rate, exothermic: -0.07237
Tuning T, endothermic: T = 900.4 K, K = 0.5263
Tuning T, exothermic: T = 900.4 K, K = 1.9001
Gain from tuning T relative to 1000 K: factor 1.1147
Tuning enthalpy: H = 0.5284 eV, K = 0.7196
A + B = 2C: best K*P0/P = 0.8284
Reaction heat capacity -1 k changes difference by 0.0039 Torr
Rough I2 inputs: 1.5 eV bond, 0.027 eV vibration, 0.27 nm
I2 dissociation constant at 1000 K: 3.87 Torr
Iodine atom pressure, cold and hot: 30.9, 44.7 Torr
P_C difference with dissociation: 45.42 Torr
Dissolved ratio C/(all I2 units), cold, hot: 0.4533, 0.5191
Dissolved ratio difference: 0.06583; without dissociation 0.07245
Pt + O2, rough: H = 1.7 eV, S = 0.5 k, P = 760 Torr
Pt ends: 1475 and 1525 K; K at 1500 K = 3.2e-06
PtO2 pressure difference: 1.1e-03 Torr
Ceiling for same enthalpy: 83 Torr; fraction reached 1.3e-05
Entropy needed for K = 1: 13.2 k
Pt enthalpy lower by 0.1 eV: difference times 2.0
Rough Pt sublimation inputs: 5.8 eV, boiling near 4100 K
Pt metal vapour pressure at 1500 K: about 3e-10 Torr
```
